# Slowest decay rate of a slab in an N-cell thermal network: a program that tests the result

```python
"""Slowest thermal decay rate of a slab, insulated at x=0 and isothermal at x=L.

Result under test: N equal cells, with capacities at cell centres and a
half-cell resistance to the isothermal face, have the slowest rate
    rate_N = 4 (alpha/L^2) N^2 sin^2(pi/(4N)),
which is below the continuum rate pi^2 alpha/(4 L^2) by the relative amount
pi^2/(48 N^2) to leading order.
alpha = k/c: diffusivity; k: conductivity; c: heat capacity per volume.
Networks are per unit area: cap in J/(m^2 K), res in m^2 K/W.
Dimensionless tests use L = k = c = 1. Time is continuous throughout.
"""
import numpy as np
import sympy as sp
from scipy.constants import sigma
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi


def cells(layers):
    """Cell-centred network; each layer is (thickness, k, c, number of cells)."""
    cap = np.concatenate([np.full(n, c * d / n) for d, k, c, n in layers])
    half = np.concatenate([np.full(n, d / n / (2 * k)) for d, k, c, n in layers])
    res = half.copy()
    res[:-1] += half[1:]
    return cap, res


def modes(cap, res, top_loss=0.0):
    """Rates and vectors; res[i] joins node i to i+1, the last one to the sink."""
    g = 1 / res
    diagonal = g.copy()
    diagonal[1:] += g[:-1]
    diagonal[0] += top_loss
    off = -g[:-1] / np.sqrt(cap[:-1] * cap[1:])
    matrix = np.diag(diagonal / cap) + np.diag(off, 1) + np.diag(off, -1)
    return np.linalg.eigh(matrix)


def evolve(cap, res, start, times):
    """Node temperatures at the given times (one row per time)."""
    rates, vectors = modes(cap, res)
    weights = vectors.T @ (np.sqrt(cap) * start)
    return np.array([vectors @ (np.exp(-rates * t) * weights) / np.sqrt(cap)
                     for t in times])


# Continuum rate from a Ritz calculation with functions 1 - x^(2j)
j = np.arange(1, 6)
a, b = np.meshgrid(j, j, indexing="ij")
stiffness = 4 * a * b / (2 * a + 2 * b - 1)
mass = 1 - 1 / (2 * a + 1) - 1 / (2 * b + 1) + 1 / (2 * a + 2 * b + 1)
ritz_rate = eigh(stiffness, mass, eigvals_only=True)[0]
exact_rate = pi**2 / 4
assert abs(ritz_rate / exact_rate - 1) < 1e-8

# Whole network spectrum, error bounds, and other end conditions
def slab_error(n, full_end_link=False):
    cap, res = cells([(1.0, 1.0, 1.0, n)])
    if full_end_link:
        res[-1] *= 2
    return 1 - modes(cap, res)[0][0] / exact_rate


for n in range(1, 13):
    cap, res = cells([(1.0, 1.0, 1.0, n)])
    m = np.arange(1, n + 1)
    formula = 4 * n**2 * np.sin((2 * m - 1) * pi / (4 * n))**2
    assert np.allclose(modes(cap, res)[0], formula, rtol=1e-10)
    edge_cap = np.full(n, 1 / n)
    edge_cap[0] /= 2
    edge_rates = modes(edge_cap, np.full(n, 1 / n))[0]
    assert np.allclose(edge_rates, formula, rtol=1e-10)
    y = pi / (4 * n)
    assert y**2 / 3 - 2 * y**4 / 45 < slab_error(n) < y**2 / 3
    full_rate = exact_rate * (1 - slab_error(n, True))
    assert abs(full_rate - 4 * n**2 * np.sin(pi / (4 * n + 2))**2) < 1e-10
assert abs(40**2 * slab_error(40) / (pi**2 / 48) - 1) < 1e-4
assert abs(40 * slab_error(40, True) - 1) < 0.03

# Series of the error, and the leading error of the second difference
s = sp.symbols("s", positive=True)
series = sp.series(1 - (sp.sin(s) / s)**2, s, 0, 8).removeO()
assert sp.expand(series - (s**2/3 - 2*s**4/45 + s**6/315)) == 0
step = 0.01
second_difference = (np.exp(step) - 2 + np.exp(-step)) / step**2
assert abs((second_difference - 1) / (step**2 / 12) - 1) < 1e-3

# A uniform start decays at late time with the slowest network rate
cap, res = cells([(1.0, 1.0, 1.0, 8)])
late = evolve(cap, res, np.ones(8), [1.5, 2.5])[:, 0]
assert abs(np.log(late[0] / late[1]) - 256 * np.sin(pi / 32)**2) < 1e-8

# Example: polyimide on silicon, rough typical values in SI units
L, k, c = 10e-6, 0.2, 1.5e6
alpha = k / c
rate = pi**2 * alpha / (4 * L**2)
tau = 1 / rate
peak = 20.0
target = 0.01
n_min = next(n for n in range(1, 100) if slab_error(n) <= target)
n_estimate = pi / np.sqrt(48 * target)
assert int(np.ceil(n_estimate)) == n_min
cap, res = cells([(L, k, c, n_min)])
shape = np.cos(pi * (np.arange(n_min) + 0.5) / (2 * n_min))
network_amplitude = peak * evolve(cap, res, shape, [3 * tau])[0] / shape
assert np.ptp(network_amplitude) < 1e-9
exact_amplitude = peak * np.exp(-3)
predicted_excess = np.exp(3 * slab_error(n_min)) - 1
assert abs(network_amplitude[0] / exact_amplitude - 1 - predicted_excess) < 1e-9

# Neglected effects: rate changes on a fine grid, checked by mode equations
fine = 200
cap, res = cells([(L, k, c, fine)])
base = modes(cap, res)[0][0]
film_thickness, film_c = 100e-9, 2.4e6
film_cap = film_c * film_thickness
film_shift = modes(np.r_[film_cap, cap],
                   np.r_[L / fine / (2 * k), res])[0][0] / base - 1
interface_res = 1e-8
res_i = res.copy()
res_i[-1] += interface_res
interface_shift = modes(cap, res_i)[0][0] / base - 1
h_air, room = 10.0, 300.0
h_top = h_air + 4 * sigma * room**3
# the surface loss acts through the half cell above the first node
top_link = 1 / (1 / h_top + L / fine / (2 * k))
air_shift = modes(cap, res, top_link)[0][0] / base - 1


def root_shift(function, low, high):
    return (brentq(function, low, high, xtol=1e-14) / (pi / 2))**2 - 1


mu = film_cap / (c * L)
biot = L / k / interface_res
biot_top = h_top * L / k
checks = [
    (film_shift, root_shift(lambda z: np.cos(z) - mu * z * np.sin(z), 1, pi/2)),
    (interface_shift,
     root_shift(lambda z: z * np.sin(z) - biot * np.cos(z), 1, pi/2)),
    (air_shift,
     root_shift(lambda z: z * np.cos(z) + biot_top * np.sin(z), 1.5, 2))]
for network_value, equation_value in checks:
    assert abs(network_value / equation_value - 1) < 0.01

k_slope, c_slope = 0.001, 0.002
k_shift = k_slope * peak
c_shift = 1 / (1 + c_slope * peak) - 1
width, anisotropy = 1e-3, 5.0
lateral_shift = anisotropy * (2 * L / width)**2
X, Y, t, l, w, al, r = sp.symbols("X Y t l w al r", positive=True)
decay = al * sp.pi**2 / (4 * l**2) * (1 + r * (2 * l / w)**2)
field = sp.cos(sp.pi*X/(2*l)) * sp.cos(sp.pi*Y/w) * sp.exp(-decay*t)
residual = (sp.diff(field, t) - al * sp.diff(field, X, 2)
            - al * r * sp.diff(field, Y, 2))
assert sp.simplify(residual / field) == 0

# Real supports below the polyimide, each with a cold back face
k_si, c_si, d_si = 148.0, 1.66e6, 100e-6
k_solder, c_solder, d_solder = 50.0, 1.7e6, 50e-6
k_cu, c_cu, d_cu = 390.0, 3.45e6, 2e-3


def support(refine, package):
    layers = [(L, k, c, 100 * refine), (d_si, k_si, c_si, 50 * refine)]
    if package:
        layers += [(d_solder, k_solder, c_solder, 10 * refine),
                   (d_cu, k_cu, c_cu, 100 * refine)]
    cap, res = cells(layers)
    n = layers[0][3]
    start = np.zeros(len(cap))
    start[:n] = np.cos(pi * (np.arange(n) + 0.5) / (2 * n))
    top = evolve(cap, res, start, [tau, 2 * tau, 5 * tau])[:, 0]
    return modes(cap, res)[0][0], top


die_rate, _ = support(1, False)
die_rate_fine, _ = support(2, False)
assert abs(die_rate / die_rate_fine - 1) < 1e-3
package_rate, top = support(1, True)
package_rate_fine, top_fine = support(2, True)
assert abs(package_rate / package_rate_fine - 1) < 1e-3
assert np.max(np.abs(top - top_fine)) < 1e-3
assert package_rate_fine < rate
die_shift = die_rate_fine / rate - 1
package_shift = np.log(top_fine[0] / top_fine[1]) - 1

print(f"continuum rate, Ritz: {ritz_rate:.8f} alpha/L^2")
print(f"continuum rate, pi^2/4: {exact_rate:.8f} alpha/L^2")
print("N | network rate (alpha/L^2) | error % | pi^2/(48N^2) % | full end link %")
for n in (1, 2, 4, 5, 8, 16):
    e = slab_error(n)
    print(f"{n:2d} | {exact_rate*(1-e):.6f} | {100*e:.4f} | "
          f"{100*pi**2/(48*n*n):.4f} | {100*slab_error(n, True):.3f}")
print(f"polyimide thickness: {L*1e6:.0f} um")
print(f"polyimide conductivity (rough): {k:.2f} W/(m K)")
print(f"polyimide heat capacity (rough): {c/1e6:.2f} MJ/(m^3 K)")
print(f"diffusivity: {alpha*1e6:.4f} mm^2/s")
print(f"slowest continuum rate: {rate:.1f} 1/s")
print(f"time constant: {tau*1e6:.2f} us")
print(f"error target: {100*target:.1f} %")
print(f"N from leading formula, before rounding up: {n_estimate:.3f}")
print(f"smallest N from network: {n_min}")
print(f"network time constant at that N: {tau*1e6/(1-slab_error(n_min)):.2f} us")
print(f"initial slow-mode amplitude: {peak:.1f} K")
print(f"amplitude after 3 time constants, continuum: {exact_amplitude:.4f} K")
print(f"amplitude after same time, network: {network_amplitude[0]:.4f} K")
print(f"relative excess of that amplitude: {100*predicted_excess:.3f} %")
print("Neglected effects (rough inputs), change of decay rate:")
print(f"metal film thickness: {film_thickness*1e9:.0f} nm")
print(f"metal film heat capacity: {film_c/1e6:.2f} MJ/(m^3 K)")
print(f"metal film: {100*film_shift:.3f} %")
print(f"interface resistance: {interface_res*1e6:.3f} mm^2 K/W")
print(f"interface: {100*interface_shift:.4f} %")
print(f"air plus radiation coefficient: {h_top:.2f} W/(m^2 K)")
print(f"air plus radiation: {100*air_shift:.4f} %")
print(f"conductivity slope: {100*k_slope:.2f} %/K; effect: {100*k_shift:.2f} %")
print(f"heat capacity slope: {100*c_slope:.2f} %/K; effect: {100*c_shift:.2f} %")
print(f"lateral half-wavelength: {width*1e6:.0f} um")
print(f"in-plane/through-plane conductivity ratio: {anisotropy:.1f}")
print(f"lateral flow in polyimide alone: {100*lateral_shift:.3f} %")
print(f"silicon: {d_si*1e6:.0f} um, {k_si:.0f} W/(m K), {c_si/1e6:.2f} MJ/(m^3 K)")
print(f"silicon die with cold back: {100*die_shift:.2f} %")
print(f"solder: {d_solder*1e6:.0f} um, {k_solder:.0f} W/(m K), "
      f"{c_solder/1e6:.2f} MJ/(m^3 K)")
print(f"copper: {d_cu*1e6:.0f} um, {k_cu:.0f} W/(m K), {c_cu/1e6:.2f} MJ/(m^3 K)")
print(f"die+solder+copper, cosine start, surface rate from 1 to 2 tau: {100*package_shift:.2f} %")
print(f"slowest time constant of whole stack (laterally uniform, ideally cold back): {1e6/package_rate_fine:.0f} us")
print(f"surface at 5 tau, ideal slab: {peak*np.exp(-5):.4f} K")
print(f"surface at 5 tau, whole stack: {peak*top_fine[2]:.4f} K")
print("tests ok")
```

Output:

```
continuum rate, Ritz: 2.46740110 alpha/L^2
continuum rate, pi^2/4: 2.46740110 alpha/L^2
N | network rate (alpha/L^2) | error % | pi^2/(48N^2) % | full end link %
 1 | 2.000000 | 18.9431 | 20.5617 | 59.472
 2 | 2.343146 | 5.0359 | 5.1404 | 38.078
 4 | 2.435855 | 1.2785 | 1.2851 | 21.787
 5 | 2.447174 | 0.8198 | 0.8225 | 17.916
 8 | 2.459484 | 0.3209 | 0.3213 | 11.670
16 | 2.465420 | 0.0803 | 0.0803 | 6.040
polyimide thickness: 10 um
polyimide conductivity (rough): 0.20 W/(m K)
polyimide heat capacity (rough): 1.50 MJ/(m^3 K)
diffusivity: 0.1333 mm^2/s
slowest continuum rate: 3289.9 1/s
time constant: 303.96 us
error target: 1.0 %
N from leading formula, before rounding up: 4.534
smallest N from network: 5
network time constant at that N: 306.48 us
initial slow-mode amplitude: 20.0 K
amplitude after 3 time constants, continuum: 0.9957 K
amplitude after same time, network: 1.0205 K
relative excess of that amplitude: 2.490 %
Neglected effects (rough inputs), change of decay rate:
metal film thickness: 100 nm
metal film heat capacity: 2.40 MJ/(m^3 K)
metal film: -3.124 %
interface resistance: 0.010 mm^2 K/W
interface: -0.0400 %
air plus radiation coefficient: 16.12 W/(m^2 K)
air plus radiation: 0.0653 %
conductivity slope: 0.10 %/K; effect: 2.00 %
heat capacity slope: 0.20 %/K; effect: -3.85 %
lateral half-wavelength: 1000 um
in-plane/through-plane conductivity ratio: 5.0
lateral flow in polyimide alone: 0.200 %
silicon: 100 um, 148 W/(m K), 1.66 MJ/(m^3 K)
silicon die with cold back: -3.01 %
solder: 50 um, 50 W/(m K), 1.70 MJ/(m^3 K)
copper: 2000 um, 390 W/(m K), 3.45 MJ/(m^3 K)
die+solder+copper, cosine start, surface rate from 1 to 2 tau: -8.96 %
slowest time constant of whole stack (laterally uniform, ideally cold back): 15484 us
surface at 5 tau, ideal slab: 0.1348 K
surface at 5 tau, whole stack: 0.3220 K
tests ok
```
